**Second-class exciton spectrum and the yellow series of Cu₂O**

For interband momentum $\mathbf w\cdot\mathbf k$, the program tests the $nP$ strengths $|\mathbf w|^2(n^2-1)/(3\pi a^5n^5)$, $n\ge2$, and the matching continuum; $a$ is the exciton Bohr radius and Ry the exciton Rydberg. It asserts that the linear coupling found by perturbation theory agrees with direct diagonalization of a one-dimensional crystal. Momentum integrals for $n=2$–4 and a Laguerre-basis diagonalization for $n=2$–8 are compared with the discrete formulas. Outward integration of the radial equation tests the continuum with and without attraction at three energies, and its value at the gap agrees with the extrapolated discrete series. Group averages confirm that the yellow gap of Cu₂O has no dipole coupling for an $s$ envelope and one for a $p$ envelope, with a polarization-independent sum. With rough inputs for Cu₂O, the output gives Ry = 89.5 meV and a $3P/2P$ strength ratio of 0.351. The discrete series carries 22% as much strength as the first Rydberg of continuum.

## Numerical check

```python
"""
Result under test: absorption at a direct gap whose band edges have equal parity.
The interband momentum is linear in k, e.p_cv(k) = w.k, so the optical strength
of an exciton with envelope phi is |w.grad phi(0)|^2. For hydrogenic excitons:
  discrete nP lines (n >= 2): |w|^2 (n^2-1) / (3 pi a^5 n^5)
  continuum per energy: |w|^2 (1+x) / (6 pi Ry a^5 (1-exp(-2 pi/sqrt(x))))
Symbols: a = exciton Bohr radius, Ry = exciton Rydberg, x = (photon energy-gap)/Ry,
slope c = limit of R(r)/r at r -> 0 for the l=1 radial function R.
Numerical tests use a = 1 and Ry = 1, so the radial operator is -Laplacian - 2/r.
"""
import itertools
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import (eval_genlaguerre, gammaln, genlaguerre,
                           roots_genlaguerre, zeta)


def slope_squared_formula(n):
    return 4 * (n**2 - 1) / (9 * n**5)


def continuum_shape(x):
    """Continuum strength density divided by its value at the gap."""
    return (1 + x) / (-np.expm1(-2 * pi / np.sqrt(x)))


# --- Linear interband momentum in a 1D inversion-symmetric crystal (hbar=m=1)
G = np.arange(-15, 16)
potential = np.zeros((G.size, G.size))
for harmonic, strength in ((1, 0.4), (2, 0.3)):
    potential += strength * (np.eye(G.size, k=harmonic)
                             + np.eye(G.size, k=-harmonic))


def crystal_hamiltonian(k):
    return np.diag((k + G)**2 / 2) + potential


# High even and odd bands are degenerate to rounding error at k=0, so each
# parity is diagonalized in its own subspace.
inversion_val, inversion_vec = np.linalg.eigh(np.eye(G.size)[::-1])


def bands_of_parity(sign):
    subspace = inversion_vec[:, sign * inversion_val > 0]
    energy, coef = np.linalg.eigh(subspace.T @ crystal_hamiltonian(0.0)
                                  @ subspace)
    return energy, subspace @ coef


even_energy, even_vec = bands_of_parity(1)
odd_energy, odd_vec = bands_of_parity(-1)
all_energy = np.linalg.eigvalsh(crystal_hamiltonian(0.0))
assert np.allclose(np.sort(np.concatenate((even_energy, odd_energy))),
                   all_energy, atol=1e-9)
E_val, E_con = even_energy[:2]
u_val, u_con = even_vec[:, 0], even_vec[:, 1]
assert abs(u_con @ (G * u_val)) < 1e-10
p_con_odd = (G * u_con) @ odd_vec
p_odd_val = (G * u_val) @ odd_vec
w_perturbation = np.sum(p_con_odd * p_odd_val
                        * (1 / (E_val - odd_energy) + 1 / (E_con - odd_energy)))
k_small = 1e-4
_, vec_k = np.linalg.eigh(crystal_hamiltonian(k_small))
val = np.argmin(abs(all_energy - E_val))
con = np.argmin(abs(all_energy - E_con))
w_direct = abs(vec_k[:, con] @ ((G + k_small) * vec_k[:, val])) / k_small
assert abs(w_perturbation) > 1e-2
assert abs(w_direct / abs(w_perturbation) - 1) < 1e-5


# --- Momentum-space sum of k times the amplitude equals the gradient at r=0
def gradient_from_momentum(n):
    decay = 1 / n
    lag = genlaguerre(n - 2, 3).coef[::-1]
    coef = lag * (2 / n)**np.arange(lag.size)     # R = r * sum coef_j r^j * exp
    square = np.convolve(coef, coef)
    norm = sum(s * factorial(j + 4) / (2 * decay)**(j + 5)
               for j, s in enumerate(square))
    coef = coef / sqrt(norm)

    def integrand(k):
        z = decay - 1j * k
        transform = 0.0
        for j, c in enumerate(coef):
            m = j + 1
            transform += c * ((factorial(m) / z**(m + 1)).imag / k**2
                              - (factorial(m + 1) / z**(m + 2)).real / k)
        return sqrt(2 / pi) * transform * k**3

    integral = quad(integrand, 0, 1, limit=200)[0]
    integral += quad(integrand, 1, np.inf, limit=200)[0]
    return (2 * pi)**-1.5 * sqrt(4 * pi / 3) * integral


gradient_squared = {n: gradient_from_momentum(n)**2 for n in (2, 3, 4)}
for n, value in gradient_squared.items():
    assert abs(value / ((n**2 - 1) / (3 * pi * n**5)) - 1) < 1e-5

# --- Diagonalization of the l=1 radial problem in a Laguerre basis
size, scale = 50, 0.5                              # s = scale * r
s, weight = roots_genlaguerre(size + 12, 2)
order = np.arange(size)
basis_norm = np.exp(0.5 * (gammaln(order + 1) - gammaln(order + 5)))
L = np.array([basis_norm[k] * eval_genlaguerre(k, 4, s) for k in order])
dL = np.array([np.zeros_like(s) if k == 0 else
               -basis_norm[k] * eval_genlaguerre(k - 1, 5, s) for k in order])
dR = L + s * dL - s * L / 2
overlap = (L * weight * s**2) @ L.T
assert np.allclose(overlap, np.eye(size), atol=1e-8)
hamiltonian = (scale**2 * ((dR * weight) @ dR.T + 2 * (L * weight) @ L.T)
               - 2 * scale * (L * weight * s) @ L.T)
level, state = np.linalg.eigh((hamiltonian + hamiltonian.T) / 2)
origin = basis_norm * np.array([eval_genlaguerre(k, 4, 0.0) for k in order])
slope_squared = scale**5 * (origin @ state)**2
radius_matrix = (L * weight * s**3) @ L.T / scale
mean_radius = np.einsum('ki,kl,li->i', state, radius_matrix, state)
for n in range(2, 9):
    i = n - 2
    assert abs(level[i] * n**2 + 1) < 1e-6
    assert abs(slope_squared[i] / slope_squared_formula(n) - 1) < 1e-5
    assert abs(mean_radius[i] / ((3 * n**2 - 2) / 2) - 1) < 1e-5


# --- Continuum: outward integration, normalized per unit energy
def continuum_slope_squared(x, attraction, r_end):
    def k2(r):
        return x + 2 * attraction / r - 2 / r**2

    r0 = 1e-3
    start = [r0**2 * (1 - attraction * r0 / 2),
             2 * r0 - 1.5 * attraction * r0**2]
    sol = solve_ivp(lambda r, y: [y[1], -k2(r) * y[0]], (r0, r_end), start,
                    method='DOP853', rtol=1e-10, atol=1e-14)
    assert sol.success
    u, du = sol.y[:, -1]
    local_k = sqrt(k2(r_end))
    dk2 = -2 * attraction / r_end**2 + 4 / r_end**3
    amplitude2 = (local_k * u**2
                  + (du + dk2 / (4 * local_k**2) * u)**2 / local_k)
    return 1 / (pi * amplitude2)


enhancement = {}
for x in (0.2, 1.0, 4.0):
    bound_pair = continuum_slope_squared(x, 1, 400.0)
    free_pair = continuum_slope_squared(x, 0, 400.0)
    assert abs(bound_pair / (2 / 9 * continuum_shape(x)) - 1) < 1e-4
    assert abs(free_pair / (x**1.5 / (9 * pi)) - 1) < 1e-4
    eta = 1 / sqrt(x)
    factor = (1 + eta**2) * 2 * pi * eta / (1 - np.exp(-2 * pi * eta))
    enhancement[x] = bound_pair / free_pair
    assert abs(enhancement[x] / factor - 1) < 2e-4

# Series limit: extrapolate strength times level density linearly in 1/n^2.
# The asymptotic amplitude at x=0 has an error of order 1/r_end.
edge_continuum = continuum_slope_squared(0.0, 1, 3000.0)
d7, d8 = (slope_squared[n - 2] * n**3 / 2 for n in (7, 8))
edge_discrete = (64 * d8 - 49 * d7) / 15
assert abs(edge_discrete / edge_continuum - 1) < 1e-3

# --- Cubic symmetry of the yellow gap of Cu2O
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        Q = np.zeros((3, 3))
        for row in range(3):
            Q[row, perm[row]] = signs[row]
        if np.linalg.det(Q) > 0:
            rotations.append((Q, np.prod(signs)))  # second entry: Gamma2
assert len(rotations) == 24
chi_v = np.array([np.trace(Q) for Q, _ in rotations])
chi_2 = np.array([g2 for _, g2 in rotations])
spin_square = 1 + chi_v                            # squared spin-1/2 character
gamma7_count = np.mean(chi_2 * chi_v * chi_2 * spin_square)
gamma6_count = np.mean(chi_2 * chi_v * spin_square)
assert np.isclose(gamma7_count, 1) and np.isclose(gamma6_count, 0)
chi_pair = chi_2 * spin_square                     # Gamma6+ times Gamma7+
inversions = (1, -1)
s_count = np.mean([np.mean(chi_pair * p * chi_v) for p in inversions])
p_count = np.mean([np.mean(chi_pair * (p * chi_v)**2) for p in inversions])
quadrupole_count = np.mean(chi_pair * chi_2 * chi_v)
assert np.isclose(s_count, 0) and np.isclose(p_count, 1)
assert np.isclose(quadrupole_count, 1)
projector = np.mean([np.kron(Q, np.kron(g2 * Q, Q)) for Q, g2 in rotations],
                    axis=0)
proj_val, proj_vec = np.linalg.eigh(projector)
assert np.isclose(np.sum(proj_val), 1)
tensor = proj_vec[:, -1].reshape(3, 3, 3)          # photon, pair, envelope
expected = np.zeros((3, 3, 3))
for indices in itertools.permutations(range(3)):
    expected[indices] = 1 / sqrt(6)
assert np.isclose(abs(np.sum(tensor * expected)), 1)
polarization = np.einsum('iaj,kaj->ik', tensor, tensor)
assert np.allclose(polarization, np.eye(3) / 3)

# --- Worked example: rough Cu2O inputs
gap_eV, mass_ratio, eps = 2.2, 0.37, 7.5
rydberg_eV = const.value('Rydberg constant times hc in eV')
bohr_nm = const.value('Bohr radius') * 1e9
exciton_ry = rydberg_eV * mass_ratio / eps**2
radius_nm = bohr_nm * eps / mass_ratio
direct_ry = (mass_ratio * const.m_e * const.e**4
             / (2 * (4 * pi * const.epsilon_0 * eps * const.hbar)**2) / const.e)
assert abs(direct_ry / exciton_ry - 1) < 1e-8
series_sum = zeta(3) - zeta(5)
explicit = sum((n**2 - 1) / n**5 for n in range(2, 20001))
assert abs(explicit - series_sum) < 1e-8
continuum_area = quad(continuum_shape, 0, 1)[0]

print(f"Rough gap: {gap_eV:.1f} eV")
print(f"Rough reduced mass: {mass_ratio:.2f} m0")
print(f"Rough dielectric constant: {eps:.1f}")
print(f"Exciton Rydberg: {exciton_ry * 1e3:.2f} meV")
print(f"Exciton Bohr radius: {radius_nm:.3f} nm")
E2 = gap_eV - exciton_ry / 4
for n in range(2, 7):
    E = gap_eV - exciton_ry / n**2
    strength = (n**2 - 1) / n**5
    relative = strength / (3 / 32)
    print(f"{n}P binding: {exciton_ry * 1e3 / n**2:.2f} meV; "
          f"photon energy: {E:.4f} eV")
    print(f"{n}P (n^2-1)/n^5: {strength:.5f}; relative to 2P: {relative:.4f}")
    print(f"{n}P eps2 area relative to 2P: {relative * (E2 / E)**2:.4f}")
    print(f"{n}P equivalent width: {2e3 * exciton_ry * strength:.3f} meV; "
          f"mean radius: {mean_radius[n - 2] * radius_nm:.2f} nm")
print(f"3P/2P for an allowed-gap 1/n^3 law: {(2 / 3)**3:.4f}")
print(f"Sum of (n^2-1)/n^5 over n>=2: {series_sum:.6f}")
print(f"2P share of discrete strength: {3 / 32 / series_sum:.4f}")
print(f"Discrete series equivalent width: "
      f"{2e3 * exciton_ry * series_sum:.2f} meV")
print(f"Continuum equivalent width, first Ry: "
      f"{1e3 * exciton_ry * continuum_area:.2f} meV")
print(f"Discrete/continuum strength, first Ry: "
      f"{2 * series_sum / continuum_area:.4f}")
for x, value in enhancement.items():
    print(f"Numerical enhancement at x={x:.1f}: {value:.3f}")
print(f"Edge slope squared, continuum: {edge_continuum:.5f} /(Ry a^5)")
print(f"Edge slope squared, discrete limit: {edge_discrete:.5f} /(Ry a^5)")
print(f"1D crystal |w|, direct: {w_direct:.6f} (hbar=m=1)")
print(f"1D crystal |w|, perturbation: {abs(w_perturbation):.6f} (hbar=m=1)")
for n in (2, 3, 4):
    print(f"{n}P squared gradient from k integral: "
          f"{gradient_squared[n]:.6f} /a^5")
print(f"Dipole couplings, s envelope: {abs(s_count):.0f}; "
      f"p envelope: {p_count:.0f}")
print(f"Gamma5+ quadrupole couplings, s envelope: {quadrupole_count:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Rough gap: 2.2 eV
Rough reduced mass: 0.37 m0
Rough dielectric constant: 7.5
Exciton Rydberg: 89.50 meV
Exciton Bohr radius: 1.073 nm
2P binding: 22.37 meV; photon energy: 2.1776 eV
2P (n^2-1)/n^5: 0.09375; relative to 2P: 1.0000
2P eps2 area relative to 2P: 1.0000
2P equivalent width: 16.780 meV; mean radius: 5.36 nm
3P binding: 9.94 meV; photon energy: 2.1901 eV
3P (n^2-1)/n^5: 0.03292; relative to 2P: 0.3512
3P eps2 area relative to 2P: 0.3472
3P equivalent width: 5.893 meV; mean radius: 13.41 nm
4P binding: 5.59 meV; photon energy: 2.1944 eV
4P (n^2-1)/n^5: 0.01465; relative to 2P: 0.1562
4P eps2 area relative to 2P: 0.1539
4P equivalent width: 2.622 meV; mean radius: 24.67 nm
5P binding: 3.58 meV; photon energy: 2.1964 eV
5P (n^2-1)/n^5: 0.00768; relative to 2P: 0.0819
5P eps2 area relative to 2P: 0.0805
5P equivalent width: 1.375 meV; mean radius: 39.15 nm
6P binding: 2.49 meV; photon energy: 2.1975 eV
6P (n^2-1)/n^5: 0.00450; relative to 2P: 0.0480
6P eps2 area relative to 2P: 0.0471
6P equivalent width: 0.806 meV; mean radius: 56.85 nm
3P/2P for an allowed-gap 1/n^3 law: 0.2963
Sum of (n^2-1)/n^5 over n>=2: 0.165129
2P share of discrete strength: 0.5677
Discrete series equivalent width: 29.56 meV
Continuum equivalent width, first Ry: 134.31 meV
Discrete/continuum strength, first Ry: 0.2201
Numerical enhancement at x=0.2: 84.298
Numerical enhancement at x=1.0: 12.590
Numerical enhancement at x=4.0: 4.104
Edge slope squared, continuum: 0.22223 /(Ry a^5)
Edge slope squared, discrete limit: 0.22222 /(Ry a^5)
1D crystal |w|, direct: 0.155739 (hbar=m=1)
1D crystal |w|, perturbation: 0.155739 (hbar=m=1)
2P squared gradient from k integral: 0.009947 /a^5
3P squared gradient from k integral: 0.003493 /a^5
4P squared gradient from k integral: 0.001554 /a^5
Dipole couplings, s envelope: 0; p envelope: 1
Gamma5+ quadrupole couplings, s envelope: 1
ALL CHECKS PASSED
```
